# Choosing the refinement depth for pinned steps sampled by midpoint bisection: a program that tests the result

```python
"""Equilibrium step pinned at both ends, made by recursive midpoint sampling.

Result under test: for energy (B/2) * integral (dx/dy)^2 dy and G = kT/B, inserting
midpoints with mean (left+right)/2 and variance G*h/4 (h = parent interval) gives,
at every level, the pinned equilibrium step with covariance
G*(min(y,y') - y*y'/L) about the straight line between the pins.
Symbols: B stiffness (eV/nm), G diffusivity of the step (nm), L pin distance (nm),
x step position (nm), y coordinate along the step (nm).
Lengths are in nm and energies in eV throughout.
"""
import numpy as np
from scipy.constants import k as k_joule, e as e_charge

# ---------- rough typical parameters, regime of a hot Si(111) step ----------
temperature = 1173.0
stiffness = 0.30
length = 1024.0
left_pin, right_pin = 0.0, 20.0
terrace = 60.0
repulsion = 0.05            # A in A/w^2 energy per length, eV nm
site_along = 0.384          # lattice period along the step
site_across = site_along * np.sqrt(3) / 2
n_levels = 7
n_samples = 20000
kB = k_joule / e_charge
kT = kB * temperature
G = kT / stiffness


def refine(path, parent, normals):
    """Insert one midpoint in every interval; rows are independent steps."""
    new = np.empty((path.shape[0], 2 * path.shape[1] - 1))
    new[:, ::2] = path
    new[:, 1::2] = (0.5 * (path[:, :-1] + path[:, 1:])
                    + np.sqrt(G * parent / 4) * normals)
    return new


def all_levels(left, right, normals):
    """Return the paths of all levels; normals has 2^n_levels - 1 columns."""
    path = np.tile([float(left), float(right)], (normals.shape[0], 1))
    result = [path]
    for level in range(1, n_levels + 1):
        n_old = 2 ** (level - 1)
        path = refine(path, length / n_old, normals[:, n_old - 1:2 * n_old - 1])
        result.append(path)
    return result


def bridge_cov(y):
    return G * (np.minimum.outer(y, y) - np.outer(y, y) / length)


# ---------- sampler against the energy Hessian, level by level ----------
n_noise = 2 ** n_levels - 1
response = all_levels(0, 0, np.eye(n_noise))
noiseless = all_levels(left_pin, right_pin, np.zeros((1, n_noise)))
rng = np.random.default_rng(12345)
normals = rng.standard_normal((n_samples, n_noise))
samples = all_levels(left_pin, right_pin, normals)

print(f"temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"stiffness B = {stiffness:.2f} eV/nm, G = kT/B = {G:.5f} nm")
print(f"pin distance L = {length:.0f} nm, G*L = {G*length:.3f} nm^2")
print(f"pins at x = {left_pin:.0f} and {right_pin:.0f} nm; samples {n_samples}")
print("level, nodes, spacing(nm), offset sd(nm), Hessian error/(G L),"
      " max cov z, max mean z")
for level in range(1, n_levels + 1):
    n_seg = 2 ** level
    h = length / n_seg
    y = np.linspace(0, length, n_seg + 1)
    difference = np.diff(np.eye(n_seg + 1), axis=0)
    hessian = stiffness * difference.T @ difference / h
    cov_energy = kT * np.linalg.inv(hessian[1:-1, 1:-1])
    cov_sampler = response[level].T @ response[level]
    cov_formula = bridge_cov(y)
    error = np.max(abs(cov_sampler[1:-1, 1:-1] - cov_energy)) / (G * length)
    assert error < 1e-10
    assert np.max(abs(cov_formula[1:-1, 1:-1] - cov_energy)) < 1e-10 * G * length
    minimum = np.linalg.solve(hessian[1:-1, 1:-1],
                              -hessian[1:-1][:, [0, -1]] @ [left_pin, right_pin])
    line = left_pin + (right_pin - left_pin) * y / length
    assert np.allclose(noiseless[level][0, 1:-1], minimum, atol=1e-9)
    assert np.allclose(line[1:-1], minimum, atol=1e-9)
    # random samples: pins and earlier nodes must be unchanged bit for bit
    x = samples[level]
    assert np.all(x[:, 0] == left_pin) and np.all(x[:, -1] == right_pin)
    assert np.array_equal(x[:, ::2], samples[level - 1])
    dev = (x - line)[:, 1:-1]
    cov_mc = dev.T @ dev / n_samples
    var = np.diag(cov_energy)
    std_error = np.sqrt((np.outer(var, var) + cov_energy ** 2) / n_samples)
    z_cov = np.max(abs(cov_mc - cov_energy) / std_error)
    z_mean = np.max(abs(dev.mean(axis=0)) / np.sqrt(var / n_samples))
    assert z_cov < 5 and z_mean < 5
    print(f"{level} {n_seg+1:4d} {h:6.1f} {np.sqrt(G*2*h/4):8.4f}"
          f" {error:9.1e} {z_cov:6.2f} {z_mean:6.2f}")

# ---------- equipartition over sine modes of the continuous step ----------
modes = np.arange(1, 20001)
y_test = np.array([0.13, 0.5, 0.77]) * length
sines = np.sin(np.pi * np.outer(y_test, modes) / length)
cov_modes = (sines * (2 * G * length / (np.pi * modes) ** 2)) @ sines.T
tail_bound = 2 * G * length / (np.pi ** 2 * modes[-1])
assert np.max(abs(cov_modes - bridge_cov(y_test))) < tail_bound

# ---------- worked sample and covariances ----------
one = samples[2][0]
print("one step, normals used at L/2, L/4, 3L/4:",
      " ".join(f"{v:.4f}" for v in normals[0, :3]))
print("one step, x at L/2, L/4, 3L/4 (nm):",
      f"{one[2]:.4f} {one[1]:.4f} {one[3]:.4f}")
quarter = (samples[2] - noiseless[2])[:, 1:4]
cov_q = quarter.T @ quarter / n_samples
exact_q = bridge_cov(np.array([0.25, 0.5, 0.75]) * length)
for name, i, j in (("var(L/2)", 1, 1), ("var(L/4)", 0, 0), ("cov(L/4,3L/4)", 0, 2)):
    print(f"{name}: formula {exact_q[i, j]:.3f}, sampled {cov_q[i, j]:.3f} nm^2")
print(f"rms wander at L/2 = {np.sqrt(exact_q[1, 1]):.3f} nm"
      f" = {10*np.sqrt(exact_q[1, 1]):.2f} angstrom")

# ---------- stiffness from a single step ----------
n_seg = 2 ** n_levels
h = length / n_seg
G_single = np.var(np.diff(samples[-1], axis=1), axis=1, ddof=1) / h
scatter = np.sqrt(2 / (n_seg - 1))
assert abs(G_single.mean() / G - 1) < 5 * scatter / np.sqrt(n_samples)
assert abs(G_single.std() / G / scatter - 1) < 0.03
print(f"G from that one step = {G_single[0]:.4f} nm,"
      f" stiffness = {kT/G_single[0]:.4f} eV/nm")
print(f"relative scatter of G: formula {scatter:.4f}, sampled {G_single.std()/G:.4f}")

# ---------- common fault: halving the standard deviation at each level ----------
level_of_noise = np.floor(np.log2(np.arange(1, n_noise + 1)))
faulty = all_levels(0, 0, np.diag(2.0 ** (-level_of_noise / 2)))
fault_half = np.sum(faulty[2][:, 2] ** 2) / exact_q[1, 1]
fault_quarter = np.sum(faulty[2][:, 1] ** 2) / exact_q[0, 0]
assert abs(fault_half - 1) < 1e-12 and abs(fault_quarter - 1) > 0.1
print(f"faulty sampler, variance/true: L/2 {fault_half:.4f}, L/4 {fault_quarter:.4f}")

# ---------- lattice step with discrete kinks of weight z^|n| ----------
def kink_variance(z):
    return 2 * z / (1 - z) ** 2


target = G * site_along / site_across ** 2
root = 1 + 1 / target
z_kink = root - np.sqrt(root ** 2 - 1)
kink_energy = -kT * np.log(z_kink)
kappa2 = kink_variance(z_kink)
excess = (1 + 4 * z_kink + z_kink ** 2) / (2 * z_kink)
half = 300
n = np.arange(-half, half + 1)
weight = z_kink ** abs(n)
weight /= weight.sum()
assert abs(np.sum(n ** 2 * weight) / target - 1) < 1e-10
assert abs(np.sum(n ** 4 * weight) / target ** 2 - 3 - excess) < 1e-9
n_sites = 400
walk = [(n == 0).astype(float)]
for _ in range(n_sites):
    walk.append(np.convolve(walk[-1], weight, mode="same"))


def walk_prob(steps, shift):
    inside = abs(shift) <= half
    return np.where(inside, walk[steps][np.clip(shift + half, 0, 2 * half)], 0.0)


def lattice_amplitude(end, i, j):
    """Pinned covariance of sites i <= j divided by i*(N-j)/N."""
    joint = (walk[i][:, None] * walk_prob(j - i, n[None, :] - n[:, None])
             * walk_prob(n_sites - j, end - n)[None, :])
    joint /= joint.sum()
    p_i, p_j = joint.sum(axis=1), joint.sum(axis=0)
    covariance = n @ joint @ n - (n @ p_i) * (n @ p_j)
    return covariance / (i * (n_sites - j) / n_sites)


def amplitude_shift(u, sites):
    return excess * u ** 2 / (2 * kappa2) - excess / (2 * sites)


for end, tolerance in ((0, 5e-4), (40, 1e-3)):   # tolerance: next-order terms
    amplitudes = np.array([lattice_amplitude(end, i, j)
                           for i, j in ((50, 120), (200, 200), (100, 350))])
    assert np.ptp(amplitudes) < 1e-8 * kappa2
    actual = amplitudes[0] / kappa2 - 1
    predicted = amplitude_shift(end / n_sites, n_sites)
    assert abs(actual - predicted) < tolerance
    print(f"lattice test, {n_sites} sites, end shift {end}: amplitude change"
          f" {actual:.5f}, formula {predicted:.5f}")
p40 = walk[40]
kurt40 = np.sum(n ** 4 * p40) / np.sum(n ** 2 * p40) ** 2 - 3
assert abs(kurt40 - excess / 40) < 1e-8

sites = length / site_along
u_example = (right_pin - left_pin) / site_across / sites
print(f"lattice periods along, across = {site_along:.3f}, {site_across:.4f} nm")
print(f"fitted kink: z = {z_kink:.4f}, energy = {kink_energy:.4f} eV,"
      f" variance = {kappa2:.4f}, excess kurtosis = {excess:.3f}")
print(f"example: sites = {sites:.0f}, covariance change from finite sites ="
      f" {100*amplitude_shift(0, sites):.4f} %")
tilt_part = amplitude_shift(u_example, sites) - amplitude_shift(0, sites)
print(f"example: covariance change from mean tilt = {100*tilt_part:.4f} %")
print(f"example: excess kurtosis of finest offsets = {excess*site_along/(2*h):.4f}")
print(f"rms slope over finest spacing = {np.sqrt(G/h):.4f}")
print(f"largest unresolved rms between nodes = {np.sqrt(G*h/4):.4f} nm")

# ---------- elastic repulsion from neighbouring steps ----------
def neighbour_energy(x):
    return repulsion / (terrace + x) ** 2 + repulsion / (terrace - x) ** 2


curvature = 12 * repulsion / terrace ** 4
dx = 0.01 * terrace
numeric = (neighbour_energy(dx) - 2 * neighbour_energy(0)
           + neighbour_energy(-dx)) / dx ** 2
assert abs(numeric / curvature - 1) < 1e-3
qL = length * np.sqrt(curvature / stiffness)
n_fine = 512
h_fine = length / n_fine
d_fine = np.diff(np.eye(n_fine + 1), axis=0)
elastic = (stiffness * d_fine.T @ d_fine / h_fine)[1:-1, 1:-1]
for trial in (qL, 4.0):
    c_trial = stiffness * (trial / length) ** 2
    cov = kT * np.linalg.inv(elastic + c_trial * h_fine * np.eye(n_fine - 1))
    ratio = cov[n_fine // 2 - 1, n_fine // 2 - 1] / (G * length / 4)
    assert abs(ratio - np.tanh(trial / 2) / (trial / 2)) < 1e-4
reduction = 1 - np.tanh(qL / 2) / (qL / 2)
print(f"terrace width = {terrace:.0f} nm, repulsion A = {repulsion:.2f} eV nm")
print(f"neighbour curvature = {curvature:.3e} eV/nm^3, q L = {qL:.4f}")
print(f"midpoint variance lowered by repulsion (harmonic, fixed straight neighbours) = {100*reduction:.3f} %")

# ---------- crossing law tested on closed +-1 walks with an absorbing level ----
steps, level_m, span = 2000, 40, 500
free = np.zeros(2 * span + 1)
free[span] = 1.0
kept = free.copy()
for _ in range(steps):
    free = 0.5 * (np.roll(free, 1) + np.roll(free, -1))
    kept = 0.5 * (np.roll(kept, 1) + np.roll(kept, -1))
    kept[span + level_m:] = 0.0
touch = 1 - kept[span] / free[span]
touch_formula = np.exp(-2 * level_m ** 2 / steps)
assert abs(touch - touch_formula) < 1e-3
print(f"crossing-law test: walk {touch:.5f}, formula {touch_formula:.5f}")
crossing = np.exp(-terrace ** 2 / (G * length))
print(f"crossing probability (independent steps, neighbours pinned at the same two ends one terrace width away): one neighbour {crossing:.2e},"
      f" bound for two {2*crossing:.2e}")

# ---------- temperature error at fixed kink energy ----------
z_hot = np.exp(-kink_energy / (kB * (temperature + 10)))
print(f"variance change for +10 K = {100*(kink_variance(z_hot)/kappa2-1):.3f} %")
print("all good")
```

Output:

```
temperature 1173 K, kT = 0.10108 eV
stiffness B = 0.30 eV/nm, G = kT/B = 0.33694 nm
pin distance L = 1024 nm, G*L = 345.024 nm^2
pins at x = 0 and 20 nm; samples 20000
level, nodes, spacing(nm), offset sd(nm), Hessian error/(G L), max cov z, max mean z
1    3  512.0   9.2874   4.1e-17   0.11   0.55
2    5  256.0   6.5672   4.1e-17   0.45   0.55
3    9  128.0   4.6437   8.2e-17   1.13   0.89
4   17   64.0   3.2836   1.6e-16   1.26   0.98
5   33   32.0   2.3219   5.8e-16   2.08   1.28
6   65   16.0   1.6418   5.8e-16   2.90   1.51
7  129    8.0   1.1609   1.7e-15   2.90   1.51
one step, normals used at L/2, L/4, 3L/4: -1.4238 1.2637 -0.8707
one step, x at L/2, L/4, 3L/4 (nm): -3.2237 6.6873 2.6704
var(L/2): formula 86.256, sampled 86.164 nm^2
var(L/4): formula 64.692, sampled 64.798 nm^2
cov(L/4,3L/4): formula 21.564, sampled 21.501 nm^2
rms wander at L/2 = 9.287 nm = 92.87 angstrom
G from that one step = 0.2969 nm, stiffness = 0.3404 eV/nm
relative scatter of G: formula 0.1255, sampled 0.1254
faulty sampler, variance/true: L/2 1.0000, L/4 0.6667
lattice test, 400 sites, end shift 0: amplitude change -0.00481, formula -0.00482
lattice test, 400 sites, end shift 40: amplitude change 0.01162, formula 0.01166
lattice periods along, across = 0.384, 0.3326 nm
fitted kink: z = 0.2927, energy = 0.1242 eV, variance = 1.1699, excess kurtosis = 3.855
example: sites = 2667, covariance change from finite sites = -0.0723 %
example: covariance change from mean tilt = 0.0838 %
example: excess kurtosis of finest offsets = 0.0925
rms slope over finest spacing = 0.2052
largest unresolved rms between nodes = 0.8209 nm
terrace width = 60 nm, repulsion A = 0.05 eV nm
neighbour curvature = 4.630e-08 eV/nm^3, q L = 0.4023
midpoint variance lowered by repulsion (harmonic, fixed straight neighbours) = 1.327 %
crossing-law test: walk 0.20197, formula 0.20190
crossing probability (independent steps, neighbours pinned at the same two ends one terrace width away): one neighbour 2.94e-05, bound for two 5.88e-05
variance change for +10 K = 1.923 %
all good
```
